**Thermal retrapping of a copper weak link between niobium electrodes**

The program finds the simple retrapping current $I_r$ from $I_c(T_e)=I_r$ and $I_r^2R=\Sigma V(T_e^5-T_0^5)$, and the fold current $I_f$ at which the phase-slipping state disappears. Here $T_e$ and $T_0$ are the electron and bath temperatures, $R$ and $V$ the wire resistance and volume, $\Sigma$ the electron-phonon constant and $I_c$ the critical current. It asserts the fifth-power cooling law against a collision integral, and the Usadel current prefactor against the bound levels of a short diffusive contact. It also asserts that the tail formula and the full nonlinear Usadel solution give the same $I_r$ within 0.5%. Slow bias ramps and a direct search for steady states test the two retrapping currents and the bound $I_r\le I_f\le1.272\,I_r$. The output gives $I_r=0.210$ μA at 0.433 K and $I_f=0.267$ μA, against a critical current of 2.91 μA at 0.10 K. The estimated heat leak through the ends is negligible for the niobium gap, but about 300 times the Joule power for a 0.18 meV gap at the same electron temperature.

## Numerical verification

```python
"""Thermal retrapping of a superconductor-normal-superconductor (SNS) weak link.

Result under test: with ohmic heating the retrapping current Ir solves
    Ic(Te) = Ir,   Ir^2 R = Sigma V (Te^5 - T0^5),
and with the mean power I R sqrt(I^2 - Ic^2) of an overdamped junction the
resistive branch ends at a fold If, with Ir <= If <= Ir sqrt((1+sqrt 5)/2).
Symbols: Te electron temperature, T0 bath temperature, R wire resistance,
V wire volume, Sigma electron-phonon constant, Ic critical current,
E_Th = hbar D / L^2 Thouless energy, Delta electrode gap.
All internal quantities are in SI units.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, simpson, solve_bvp, solve_ivp
from scipy.optimize import brentq, minimize_scalar
from scipy.special import expit, zeta

hbar, kB, qe = const.hbar, const.k, const.e

# Inputs: rough typical values for a copper wire between niobium electrodes
length, width, thick = 1500e-9, 200e-9, 30e-9
diffusion = 100e-4              # m^2/s
dos = 25e27 / qe                # states per J per m^3, both spins
sigma_ep = 2.0e9                # W m^-3 K^-5
gap = 1.3e-3 * qe
gap_small = 0.18e-3 * qe        # aluminium-like gap, for the leak estimate
T0 = 0.1
kapitza = 100.0                 # W m^-2 K^-4, film-substrate boundary
capacitance = 1e-15             # F, rough junction capacitance

volume = length * width * thick
R = length / (qe**2 * dos * diffusion * width * thick)
E_th = hbar * diffusion / length**2
gamma = np.pi**2 * kB**2 * dos / 3      # electron heat capacity / (V T)


def cooling(T, factor=1.0):
    """Electron-phonon power; factor rescales the coupling."""
    return factor * sigma_ep * volume * (T**5 - T0**5)


def ic_formula(T):
    """Long-junction critical current from superposed Usadel tails."""
    T = np.asarray(T, dtype=float)
    omega = (2 * np.arange(40) + 1) * np.pi * kB * T[..., None]
    kappa = np.sqrt(2 * omega / E_th)
    tail = np.tan(np.arctan2(gap, omega) / 4)**2
    total = np.sum(tail * kappa * np.exp(-kappa), axis=-1)
    return 64 * np.pi * kB * T * total / (qe * R)


def spectral_current(kappa, theta_s, phi):
    """sin^2(theta) chi' from the full nonlinear Usadel boundary problem."""
    x = np.linspace(0, 0.5, 81)
    a0 = np.tan(theta_s / 2) * np.exp(-0.5j * phi)

    def rhs(_, y):
        a, p = y[0] + 1j * y[1], y[2] + 1j * y[3]
        q = kappa**2 * a + 2 * np.conj(a) * p**2 / (1 + abs(a)**2)
        return np.vstack([p.real, p.imag, q.real, q.imag])

    def edge(left, right):
        return np.array([left[0] - a0.real, left[1] - a0.imag,
                         right[1], right[2]])

    sh = np.sinh(kappa)
    a = (a0 * np.sinh(kappa * (1 - x)) + np.conj(a0) * np.sinh(kappa * x)) / sh
    p = kappa * (-a0 * np.cosh(kappa * (1 - x))
                 + np.conj(a0) * np.cosh(kappa * x)) / sh
    sol = solve_bvp(rhs, edge, x, np.vstack([a.real, a.imag, p.real, p.imag]),
                    tol=1e-6, max_nodes=8000)
    assert sol.success, sol.message
    u, dv = sol.y[0, -1], sol.y[3, -1]
    return 4 * u * dv / (1 + u**2)**2


def ic_usadel(T):
    """Critical current: Matsubara sum, then maximum over the phase."""
    phases = np.array([1.3, 1.5, 1.7, 1.9])
    current = np.zeros(4)
    first = np.sqrt(2 * np.pi * kB * T / E_th)
    n = 0
    while first * np.sqrt(2 * n + 1) < first + 9:
        omega = (2 * n + 1) * np.pi * kB * T
        kappa, theta_s = np.sqrt(2 * omega / E_th), np.arctan2(gap, omega)
        current += [spectral_current(kappa, theta_s, ph) for ph in phases]
        n += 1
    fine = np.linspace(phases[0], phases[-1], 601)
    curve = np.polyval(np.polyfit(phases - 1.6, current, 3), fine - 1.6)
    top = int(np.argmax(curve))
    assert 0 < top < 600
    return 2 * np.pi * kB * T * curve[top] / (qe * R)


def retrap(ic, low, high, factor=1.0):
    """Temperature and current where the ohmic-heating criterion holds."""
    T = brentq(lambda t: np.sqrt(cooling(t, factor) / R) - float(ic(t)),
               low, high, xtol=1e-7)
    return T, np.sqrt(cooling(T, factor) / R)


def branch_current(T, factor=1.0):
    """Bias that holds the phase-slipping state at temperature T."""
    ic2, q = ic_formula(T)**2, cooling(T, factor) / R
    return np.sqrt((ic2 + np.sqrt(ic2**2 + 4 * q**2)) / 2)


def fold(factor=1.0):
    res = minimize_scalar(lambda t: float(branch_current(t, factor)),
                          bounds=(T0, 2.0), method="bounded",
                          options={"xatol": 1e-8})
    return res.x, res.fun


# Test: golden-rule electron-phonon integral gives the fifth-power law
w = np.linspace(1e-5, 45, 901)
E = np.linspace(-80, 40, 2401)
for te, tp in ((1.0, 0.4), (0.7, 0.5)):
    f_low = expit(-E[None, :] / te)
    f_high = expit(-(E[None, :] + w[:, None]) / te)
    N = 1 / np.expm1(w / tp)[:, None]
    net = f_high * (1 - f_low) * (N + 1) - f_low * (1 - f_high) * N
    power = simpson(w**3 * simpson(net, x=E, axis=1), x=w)
    law = 24 * zeta(5) * (te**5 - tp**5)
    assert abs(power / law - 1) < 1e-3

# Test: Usadel current prefactor against Andreev levels of a short contact
# (energies in units of the gap)
kt, ph, n_max = 0.3, 1.5, 20
matsubara = sum(spectral_current(np.sqrt(2e-6 * om), np.arctan2(1, om), ph)
                for om in (2 * np.arange(n_max) + 1) * np.pi * kt)
short_usadel = 2 * np.pi * kt * matsubara + np.sin(ph) / (2 * np.pi * kt * n_max)


def level(s):
    return np.sqrt(1 - (1 - s**2) * np.sin(ph / 2)**2)


short_levels = np.pi / 2 * np.sin(ph) * quad(
    lambda s: np.tanh(level(s) / (2 * kt)) / level(s), 0, 1)[0]
assert abs(short_usadel / short_levels - 1) < 2e-3

# Test: critical current falls with temperature above the bath temperature
assert kB * T0 > 9 * E_th / (2 * np.pi)
T_grid = np.linspace(T0, 2.0, 6000)
ic_grid = ic_formula(T_grid)
assert np.all(np.diff(ic_grid) < 0)

# Retrapping from the formula and from the full Usadel solution
T_r, I_r = retrap(ic_formula, T0, 2.0)
T_ru, I_ru = retrap(ic_usadel, 0.85 * T_r, 1.15 * T_r)
assert abs(I_ru / I_r - 1) < 5e-3
ic_bath = ic_usadel(T0)
ic_at_r = ic_usadel(T_r)
dev_bath = float(ic_formula(T0)) / ic_bath - 1
dev_r = float(ic_formula(T_r)) / ic_at_r - 1
assert abs(dev_r) < abs(dev_bath)
assert I_r < ic_bath
y = np.sqrt(2 * np.pi * kB * T_r / E_th)
ic_one = 32 * E_th * y**3 * np.exp(-y) / ((3 + 2 * np.sqrt(2)) * qe * R)

# Test: mean voltage and mean power over one Josephson period (R = Ic = 1)
for bias in (1.1, 1.5, 3.0):
    period = quad(lambda p: 1 / (bias - np.sin(p)), 0, 2 * np.pi)[0]
    work = quad(lambda p: bias - np.sin(p), 0, 2 * np.pi)[0]
    root = np.sqrt(bias**2 - 1)
    assert abs(2 * np.pi / period - root) < 1e-6
    assert abs(work / period - bias * root) < 1e-6

# Test: fold formula against direct search for existing steady states
T_f, I_f = fold()
golden = np.sqrt((1 + np.sqrt(5)) / 2)
ratios = []
for factor in (0.1, 1.0, 10.0):
    q_grid = cooling(T_grid, factor)
    low, high = 0.0, ic_grid[0]
    for _ in range(45):
        mid = (low + high) / 2
        p_grid = mid * R * np.sqrt(np.maximum(mid**2 - ic_grid**2, 0))
        alive = np.any((ic_grid < mid) & (p_grid >= q_grid))
        low, high = (low, mid) if alive else (mid, high)
    simple = retrap(ic_formula, T0, 2.0, factor)[1]
    assert abs(high / fold(factor)[1] - 1) < 1e-4
    assert simple < high < golden * simple
    ratios.append(high / simple)

# Test: slow downward bias ramps of the time-dependent heat equation
tau = gamma / (5 * sigma_ep * T_r**3)
ramp_time = 3e4                 # in units of tau


def ramp(ohmic):
    start = 3 * I_r

    def bias(s):
        return start * (1 - s / ramp_time)

    def rate(s, state):
        T, I = state[0], bias(s)
        drive = I**2 if ohmic else I * np.sqrt(
            max(I**2 - float(ic_formula(T))**2, 0.0))
        return [tau * (drive * R - cooling(T)) / (gamma * volume * T)]

    def trapped(s, state):
        return bias(s) - float(ic_formula(state[0]))

    trapped.terminal, trapped.direction = True, -1
    T_start = (T0**5 + start**2 * R / (sigma_ep * volume))**0.2
    sol = solve_ivp(rate, (0, 0.99 * ramp_time), [T_start], method="LSODA",
                    events=trapped, rtol=1e-7, atol=1e-9)
    assert sol.t_events[0].size == 1
    return bias(sol.t_events[0][0])


ramp_ohmic, ramp_slip = ramp(True), ramp(False)
assert abs(ramp_ohmic / I_r - 1) < 2e-3
assert abs(ramp_slip / I_f - 1) < 1.5e-2    # finite ramp rate delays the jump


# Neglected effects
def leak(delta, T):
    """Heat carried above the gap through the two halves of the wire."""
    top = delta + 45 * kB * T
    val = quad(lambda e: e / kB**2 * (expit(-e / (kB * T))
                                     - expit(-e / (kB * T0))) * kB,
               delta, top, epsabs=0, epsrel=1e-9, limit=200)[0]
    return 8 * val * kB / (qe**2 * R)


lorenz = np.pi**2 * kB**2 / (3 * qe**2)
assert abs(leak(0.0, T_r) / (2 * lorenz * (T_r**2 - T0**2) / R) - 1) < 1e-6
joule = I_r**2 * R
leak_nb, leak_al = leak(gap, T_r) / joule, leak(gap_small, T_r) / joule
assert leak_nb < 1e-3


def heated_phonons(I):
    P = I**2 * R
    t_ph = (T0**4 + P / (kapitza * length * width))**0.25
    return t_ph, (t_ph**5 + P / (sigma_ep * volume))**0.2


I_k = brentq(lambda i: float(ic_formula(heated_phonons(i)[1])) - i,
             0.2 * I_r, 1.5 * I_r)
T_ph, T_k = heated_phonons(I_k)
V_f = R * np.sqrt(I_f**2 - float(ic_formula(T_f))**2)
freq = 2 * qe * V_f / const.h
tau_f = gamma / (5 * sigma_ep * T_f**3)
noise = hbar * I_r / (2 * qe) / (kB * T_r)
mccumber = 2 * qe * ic_bath * R**2 * capacitance / hbar
assert freq * tau_f > 1 and mccumber < 1

uA = 1e6
print(f"wire length, width, thickness: {length*1e9:.0f}, {width*1e9:.0f}, {thick*1e9:.0f} nm")
print(f"diffusion constant: {diffusion*1e4:.0f} cm2/s")
print(f"density of states: {dos*qe*1e-27:.0f} per eV nm3")
print(f"electron-phonon constant: {sigma_ep:.1e} W/(m3 K5)")
print(f"electrode gap: {gap/qe*1e3:.2f} meV")
print(f"bath temperature: {T0:.2f} K")
print(f"wire resistance R: {R:.3f} ohm")
print(f"Sigma V: {sigma_ep*volume:.3e} W/K5")
print(f"Thouless energy: {E_th/qe*1e6:.3f} ueV")
print(f"Thouless energy / kB: {E_th/kB*1e3:.2f} mK")
print(f"monotonic above 9 E_Th/(2 pi kB): {9*E_th/(2*np.pi*kB)*1e3:.1f} mK")
for I in (1.0e-6, 0.6e-6, 0.4e-6, 0.3e-6, 0.2e-6, 0.1e-6):
    Te = (T0**5 + I**2 * R / (sigma_ep * volume))**0.2
    print(f"trace: I {I*uA:.2f} uA, Te {Te:.4f} K, Ic(Te) {float(ic_formula(Te))*uA:.4f} uA")
print(f"Ic at bath, nonlinear Usadel with truncated Matsubara sum: {ic_bath*uA:.3f} uA")
print(f"Ic at bath, tail formula: {float(ic_formula(T0))*uA:.3f} uA")
print(f"tail formula relative to truncated Usadel sum at bath: {dev_bath*100:.2f} %")
print(f"tail formula relative to truncated Usadel sum at retrapping: {dev_r*100:.3f} %")
print(f"retrapping current Ir, tail formula: {I_r*uA:.4f} uA")
print(f"electron temperature at Ir: {T_r:.4f} K")
print(f"kB Te / E_Th at Ir: {kB*T_r/E_th:.2f}")
print(f"first decay exponent at Ir: {y:.3f}")
print(f"one-term large-gap Ic at that Te: {ic_one*uA:.4f} uA")
print(f"Ir, full Usadel: {I_ru*uA:.4f} uA at {T_ru:.4f} K")
print(f"Ir, ohmic bias ramp: {ramp_ohmic*uA:.4f} uA")
print(f"Joule power at Ir: {joule*1e15:.2f} fW")
print(f"Ic(bath)/Ir: {ic_bath/I_r:.2f}")
print(f"fold current If: {I_f*uA:.4f} uA at {T_f:.4f} K")
print(f"If, phase-slip bias ramp: {ramp_slip*uA:.4f} uA")
print(f"Ic at fold temperature: {float(ic_formula(T_f))*uA:.4f} uA")
print(f"voltage at fold: {V_f*1e6:.3f} uV")
print(f"If/Ir for cooling x0.1, x1, x10: {ratios[0]:.4f}, {ratios[1]:.4f}, {ratios[2]:.4f}")
print(f"upper bound on If/Ir: {golden:.4f}")
print(f"short-contact eRI/gap, Usadel and levels: {short_usadel:.5f}, {short_levels:.5f}")
print(f"leak/Joule power, niobium gap: {leak_nb:.2e}")
print(f"leak/Joule power, {gap_small/qe*1e3:.2f} meV gap: {leak_al:.1f}")
print(f"boundary conductance constant: {kapitza:.0f} W/(m2 K4)")
print(f"with phonon heating: Ir {I_k*uA:.4f} uA, Te {T_k:.4f} K, Tph {T_ph:.4f} K")
print(f"Josephson energy / kB Te at Ir: {noise:.2f}")
print(f"thermal time at fold: {tau_f*1e9:.1f} ns")
print(f"Josephson frequency at fold: {freq*1e-6:.1f} MHz")
print(f"frequency x thermal time: {freq*tau_f:.1f}")
print(f"capacitance: {capacitance*1e15:.1f} fF, damping parameter: {mccumber:.2e}")
print("all assertions hold")
```

Running it gives:

```
wire length, width, thickness: 1500, 200, 30 nm
diffusion constant: 100 cm2/s
density of states: 25 per eV nm3
electron-phonon constant: 2.0e+09 W/(m3 K5)
electrode gap: 1.30 meV
bath temperature: 0.10 K
wire resistance R: 6.242 ohm
Sigma V: 1.800e-11 W/K5
Thouless energy: 2.925 ueV
Thouless energy / kB: 33.95 mK
monotonic above 9 E_Th/(2 pi kB): 48.6 mK
trace: I 1.00 uA, Te 0.8091 K, Ic(Te) 0.0179 uA
trace: I 0.60 uA, Te 0.6596 K, Ic(Te) 0.0452 uA
trace: I 0.40 uA, Te 0.5608 K, Ic(Te) 0.0864 uA
trace: I 0.30 uA, Te 0.4999 K, Ic(Te) 0.1311 uA
trace: I 0.20 uA, Te 0.4251 K, Ic(Te) 0.2226 uA
trace: I 0.10 uA, Te 0.3223 K, Ic(Te) 0.4786 uA
Ic at bath, nonlinear Usadel with truncated Matsubara sum: 2.914 uA
Ic at bath, tail formula: 2.914 uA
tail formula relative to truncated Usadel sum at bath: 0.01 %
tail formula relative to truncated Usadel sum at retrapping: 0.005 %
retrapping current Ir, tail formula: 0.2098 uA
electron temperature at Ir: 0.4333 K
kB Te / E_Th at Ir: 12.76
first decay exponent at Ir: 8.955
one-term large-gap Ic at that Te: 0.2385 uA
Ir, full Usadel: 0.2098 uA at 0.4333 K
Ir, ohmic bias ramp: 0.2098 uA
Joule power at Ir: 274.71 fW
Ic(bath)/Ir: 13.89
fold current If: 0.2669 uA at 0.4335 K
If, phase-slip bias ramp: 0.2663 uA
Ic at fold temperature: 0.2095 uA
voltage at fold: 1.032 uV
If/Ir for cooling x0.1, x1, x10: 1.2707, 1.2720, 1.2706
upper bound on If/Ir: 1.2720
short-contact eRI/gap, Usadel and levels: 1.67226, 1.67225
leak/Joule power, niobium gap: 1.76e-10
leak/Joule power, 0.18 meV gap: 304.1
boundary conductance constant: 100 W/(m2 K4)
with phonon heating: Ir 0.2002 uA, Te 0.4398 K, Tph 0.3031 K
Josephson energy / kB Te at Ir: 11.54
thermal time at fold: 120.1 ns
Josephson frequency at fold: 499.1 MHz
frequency x thermal time: 59.9
capacitance: 1.0 fF, damping parameter: 3.45e-04
all assertions hold
```
